# Slope-bit encoding of a two-dimensional single-step growth surface: a program that tests the result

```python
# Result under test: on a periodic single-step surface (neighbour heights differ
# by +1 or -1), raising a local minimum by 2 flips exactly four slope bits and
# keeps the signed slope sum around every plaquette equal to zero.
# Symbols: h[i,j] height; bx[i,j], by[i,j] bits of the forward slopes in x and y,
# slope = 2*bit - 1; L side of the periodic lattice (even, at least 4).
# Heights are in model height units, lengths in lattice spacings.
from collections import deque
from itertools import chain, combinations, product
import numpy as np


def bits_from_heights(h):
    dx = np.roll(h, -1, 0) - h
    dy = np.roll(h, -1, 1) - h
    assert (abs(dx) == 1).all() and (abs(dy) == 1).all()
    return ((dx + 1) // 2).astype(np.int8), ((dy + 1) // 2).astype(np.int8)


def heights_from_bits(bx, by):
    sx, sy = 2 * bx.astype(int) - 1, 2 * by.astype(int) - 1
    h = np.zeros(bx.shape, dtype=int)
    h[1:, 0] = np.cumsum(sx[:-1, 0])
    h[:, 1:] = h[:, :1] + np.cumsum(sy[:, :-1], axis=1)
    return h


def closure(bx, by):
    sx, sy = 2 * bx - 1, 2 * by - 1
    return sx + np.roll(sy, -1, 0) - np.roll(sx, -1, 1) - sy


def period_sums(bx, by):
    sx, sy = 2 * bx.astype(int) - 1, 2 * by.astype(int) - 1
    return np.concatenate([sx.sum(axis=0), sy.sum(axis=1)])


def minima_from_bits(bx, by):
    return ((bx == 1) & (np.roll(bx, 1, 0) == 0)
            & (by == 1) & (np.roll(by, 1, 1) == 0))


def extrema_from_heights(h):
    near = np.stack([np.roll(h, s, a) for s in (1, -1) for a in (0, 1)])
    return (near > h).all(axis=0), (near < h).all(axis=0)


def flip_site(bx, by, i, j):
    bx, by = bx.copy(), by.copy()
    bx[i, j] ^= 1
    bx[i - 1, j] ^= 1
    by[i, j] ^= 1
    by[i, j - 1] ^= 1
    return bx, by


def flat_surface(L):
    return np.add.outer(np.arange(L), np.arange(L)) % 2


def state_key(bx, by):
    return bx.tobytes() + by.tobytes()


# Bit patterns of one plaquette: true closure against a mere parity check.
patterns = list(product((0, 1), repeat=4))   # bottom, right, top, left
closed_patterns = [p for p in patterns
                   if sum(c * (2 * b - 1) for c, b in zip((1, 1, -1, -1), p)) == 0]
even_patterns = [p for p in patterns if sum(p) % 2 == 0]
assert set(closed_patterns) < set(even_patterns)
print("Plaquette patterns: all, closed, even parity:",
      len(patterns), len(closed_patterns), len(even_patterns))

# Enumerate every closed slope state of the 4x4 torus from the plaquette equation.
closed_states = {}


def extend_rows(rows_x, rows_y):
    if len(rows_y) == 4:
        if rows_x[4] == rows_x[0]:
            bx = ((np.array(rows_x[:4]).T + 1) // 2).astype(np.int8, order="C")
            by = ((np.array(rows_y).T + 1) // 2).astype(np.int8, order="C")
            closed_states[state_key(bx, by)] = (bx, by)
        return
    last = rows_x[-1]
    for sy in product((-1, 1), repeat=4):
        new = tuple(last[i] + sy[(i + 1) % 4] - sy[i] for i in range(4))
        if all(abs(s) == 1 for s in new):
            extend_rows(rows_x + [new], rows_y + [sy])


for first_row in product((-1, 1), repeat=4):
    extend_rows([first_row], [])
assert all(not closure(*s).any() for s in closed_states.values())
untilted = {k for k, s in closed_states.items() if not period_sums(*s).any()}

# Reach states by the bit rule alone, and check each site against real heights.
start = bits_from_heights(flat_surface(4))
reached = {state_key(*start)}
queue = deque([start])
deposits_checked = sites_checked = 0
while queue:
    bx, by = queue.popleft()
    h = heights_from_bits(bx, by)
    back = bits_from_heights(h)
    assert np.array_equal(back[0], bx) and np.array_equal(back[1], by)
    low, high = extrema_from_heights(h)
    assert np.array_equal(low, minima_from_bits(bx, by))
    for i, j in product(range(4), repeat=2):
        new = flip_site(bx, by, i, j)
        sites_checked += 1
        assert (not closure(*new).any()) == bool(low[i, j] or high[i, j])
        if low[i, j]:
            raised = h.copy()
            raised[i, j] += 2
            true_bits = bits_from_heights(raised)
            changed = (true_bits[0] != bx).sum() + (true_bits[1] != by).sum()
            assert changed == 4
            assert state_key(*true_bits) == state_key(*new)
            assert not period_sums(*true_bits).any()
            deposits_checked += 1
            key = state_key(*new)
            if key not in reached:
                reached.add(key)
                queue.append(new)
assert reached == untilted
print("4x4 torus, closed slope states:", len(closed_states))
print("4x4 torus, closed states with zero period sums:", len(untilted))
print("4x4 torus, states reached by deposition:", len(reached))
print("4x4 torus, site flips and deposits checked:", sites_checked, deposits_checked)

# A rough 6x6 surface with a minimum and a non-extremum away from the edge.
rng = np.random.default_rng(7)
L = 6
h = flat_surface(L)
inside = np.zeros((L, L), dtype=bool)
inside[1:-1, 1:-1] = True
deposited = 0
while True:
    low, high = extrema_from_heights(h)
    if (deposited >= 40 and (low & inside).any()
            and (~low & ~high & inside).any()):
        break
    sites = np.argwhere(low)
    i, j = sites[rng.integers(len(sites))]
    h[i, j] += 2
    deposited += 1
bx, by = bits_from_heights(h)
print("6x6 example, deposits made from flat start:", deposited)
print("Heights (x to the right from 0, top line y=5, bottom y=0):")
for j in reversed(range(L)):
    print("  " + " ".join(f"{v:2d}" for v in h[:, j]))

i, j = (int(v) for v in np.argwhere(low & inside)[0])
new_bx, new_by = flip_site(bx, by, i, j)
raised = h.copy()
raised[i, j] += 2
assert state_key(*bits_from_heights(raised)) == state_key(new_bx, new_by)
print(f"Chosen minimum (x,y)=({i},{j}), height before, after:", h[i, j], raised[i, j])
for name, old, new, a, b in (("bx", bx, new_bx, i - 1, j), ("bx", bx, new_bx, i, j),
                             ("by", by, new_by, i, j - 1), ("by", by, new_by, i, j)):
    print(f"  bit {name}({a},{b}): {old[a, b]} -> {new[a, b]}")


def plaquette_terms(bx, by, a, b):
    sx, sy = 2 * bx.astype(int) - 1, 2 * by.astype(int) - 1
    n = len(bx)
    return [int(sx[a, b]), int(sy[(a + 1) % n, b]),
            int(-sx[a, (b + 1) % n]), int(-sy[a, b])]


print("Signed terms: bottom, right, top, left; before -> after")
for a, b in product((i - 1, i), (j - 1, j)):
    before = plaquette_terms(bx, by, a, b)
    after = plaquette_terms(new_bx, new_by, a, b)
    assert sum(before) == sum(after) == 0
    assert sum(u != v for u, v in zip(before, after)) == 2
    print(f"  plaquette ({a},{b}): {before} -> {after}, sum {sum(after)}")

p, q = (int(v) for v in np.argwhere(~low & ~high & inside)[0])
broken = int(np.count_nonzero(closure(*flip_site(bx, by, p, q))))
assert broken > 0
print(f"Forbidden flip at non-extremum ({p},{q}), plaquettes broken:", broken)

# Search all sets of one to four bits for flips that keep every plaquette closed.
flat_bits = np.concatenate([bx.ravel(), by.ravel()])
effects = []
for n in range(2 * L * L):
    trial = flat_bits.copy()
    trial[n] ^= 1
    effects.append(closure(trial[:L * L].reshape(L, L),
                           trial[L * L:].reshape(L, L)).ravel())
effects = np.array(effects, dtype=np.int8)
found = {}
searched = {}
for size in (1, 2, 3, 4):
    sets = np.fromiter(chain.from_iterable(combinations(range(2 * L * L), size)),
                       dtype=np.int16).reshape(-1, size)
    total = effects[sets[:, 0]]
    for column in range(1, size):
        total += effects[sets[:, column]]
    found[size] = {frozenset(s.tolist()) for s in sets[~total.any(axis=1)]}
    searched[size] = len(sets)
site_sets = set()
for a, b in np.argwhere(low | high):
    changed_bits = flip_site(bx, by, a, b)
    joined = np.concatenate([changed_bits[0].ravel(), changed_bits[1].ravel()])
    site_sets.add(frozenset(np.flatnonzero(joined != flat_bits).tolist()))
assert not found[1] and not found[2] and not found[3]
assert found[4] == site_sets
print("6x6 example, minima and maxima:", int(low.sum()), int(high.sum()))
for size in (1, 2, 3, 4):
    print(f"  sets of {size} bits searched, closure-preserving:",
          searched[size], len(found[size]))

# Closed plaquettes do not suffice on a torus: flip one whole line of equal bits.
ridge = np.add.outer(np.arange(L) % 2, np.arange(L) % 2)
rx, ry = bits_from_heights(ridge)
assert not period_sums(rx, ry).any()
rx[0, :] ^= 1
mismatch = period_sums(rx, ry)[:L]
assert not closure(rx, ry).any() and (mismatch != 0).all()
print("Line flip: bits flipped, broken plaquettes, x-period height mismatch:",
      L, int(np.count_nonzero(closure(rx, ry))), int(mismatch[0]))

# Packed parallel deposition: row word j holds the bits of all x at fixed y=j.
L = 64
full = (1 << L) - 1


def pack_rows(a):
    packed = np.packbits(a.astype(np.uint8), axis=0, bitorder="little")
    return [int.from_bytes(packed[:, j].tobytes(), "little") for j in range(L)]


def shift_up(w):
    return ((w << 1) | (w >> (L - 1))) & full


def shift_down(w):
    return (w >> 1) | ((w & 1) << (L - 1))


def unpack_rows(words):
    return np.array([[(w >> i) & 1 for w in words] for i in range(L)], dtype=np.int8)


h = flat_surface(L)
initial_mean = h.mean()
X, Y = (pack_rows(b) for b in bits_from_heights(h))
count = 0
probability = 0.5
steps = 400
print(f"Packed run: L={L}, acceptance probability={probability}, steps={steps}")
for step in range(1, steps + 1):
    coin = rng.random((L, L)) < probability
    coins = pack_rows(coin)
    chosen = [X[j] & ~shift_up(X[j]) & Y[j] & ~Y[j - 1] & coins[j] & full
              for j in range(L)]
    X = [X[j] ^ chosen[j] ^ shift_down(chosen[j]) for j in range(L)]
    Y = [Y[j] ^ chosen[j] ^ chosen[(j + 1) % L] for j in range(L)]
    count += sum(w.bit_count() for w in chosen)
    low, _ = extrema_from_heights(h)
    h = h + 2 * (low & coin)
    reference = bits_from_heights(h)
    assert X == pack_rows(reference[0]) and Y == pack_rows(reference[1])
    if step in (25, 100, 400):
        print(f"  step {step}: deposits {count}, mean height {h.mean():.4f}, "
              f"rms width {h.std():.4f}")
bx, by = unpack_rows(X), unpack_rows(Y)
assert not closure(bx, by).any() and not period_sums(bx, by).any()
relative = heights_from_bits(bx, by)
recovered = relative - relative.mean() + initial_mean + 2 * count / L**2
height_error = float(abs(recovered - h).max())
assert height_error < 1e-9    # floating-point rounding of the means only
print("Initial mean height:", initial_mean)
print(f"Largest error of heights recovered from bits and count: {height_error:.1e}")
print("Final lowest and highest height:", int(h.min()), int(h.max()))
print("Slope-bit payload (bytes):", (bx.size + by.size) // 8)
print("Same surface as 32-bit heights (bytes):", h.astype(np.int32).nbytes)
print("all tests passed")
```

Printed output:

```
Plaquette patterns: all, closed, even parity: 16 6 8
4x4 torus, closed slope states: 2970
4x4 torus, closed states with zero period sums: 990
4x4 torus, states reached by deposition: 990
4x4 torus, site flips and deposits checked: 15840 3648
6x6 example, deposits made from flat start: 40
Heights (x to the right from 0, top line y=5, bottom y=0):
   3  4  3  4  3  4
   2  3  4  5  4  3
   1  2  3  4  3  2
   2  3  2  3  2  3
   1  2  1  2  3  2
   2  3  2  3  2  3
Chosen minimum (x,y)=(2,1), height before, after: 1 3
  bit bx(1,1): 0 -> 1
  bit bx(2,1): 1 -> 0
  bit by(2,0): 0 -> 1
  bit by(2,1): 1 -> 0
Signed terms: bottom, right, top, left; before -> after
  plaquette (1,0): [-1, -1, 1, 1] -> [-1, 1, -1, 1], sum 0
  plaquette (1,1): [-1, 1, 1, -1] -> [1, -1, 1, -1], sum 0
  plaquette (2,0): [1, -1, -1, 1] -> [1, -1, 1, -1], sum 0
  plaquette (2,1): [1, 1, -1, -1] -> [-1, 1, -1, 1], sum 0
Forbidden flip at non-extremum (1,1), plaquettes broken: 4
6x6 example, minima and maxima: 5 6
  sets of 1 bits searched, closure-preserving: 72 0
  sets of 2 bits searched, closure-preserving: 2556 0
  sets of 3 bits searched, closure-preserving: 59640 0
  sets of 4 bits searched, closure-preserving: 1028790 11
Line flip: bits flipped, broken plaquettes, x-period height mismatch: 6 0 -2
Packed run: L=64, acceptance probability=0.5, steps=400
  step 25: deposits 12448, mean height 6.5781, rms width 0.9915
  step 100: deposits 46253, mean height 23.0845, rms width 1.2670
  step 400: deposits 179512, mean height 88.1523, rms width 1.3014
Initial mean height: 0.5
Largest error of heights recovered from bits and count: 0.0e+00
Final lowest and highest height: 83 92
Slope-bit payload (bytes): 1024
Same surface as 32-bit heights (bytes): 16384
all tests passed
```
